# Do Equal Hildebrand Parameters Guarantee That a Polymer Dissolves?: a numerical check

```python
# Result under test: equal Hildebrand parameters (lengths of Hansen vectors)
# do not imply polymer solubility. The component-wise exchange energy density
# is |d1-d2|^2, which can be large when the lengths agree.
# Hansen vector d = (dispersion D, polar P, hydrogen-bonding H), MPa^(1/2).
# Ra^2 = 4 dD^2 + dP^2 + dH^2 ; chi = v Ra^2 / (4 kB T), an empirical weighting.
# v: solvent molecular volume; N: chain volume / v; phi: polymer fraction.
# Material parameters are rough typical values, not measurements made here.
import numpy as np
from scipy.constants import k, e
from scipy.optimize import brentq, minimize_scalar

T = 296.0             # K
v = 0.17              # nm^3
N = 1000.0
film = 100.0          # nm
MPA_NM3 = 1e-21 / e   # eV in one MPa nm^3
kT = k * T / e        # eV
thermal = kT / (v * MPA_NM3)   # kB T / v in MPa

polymer = np.array([18.5, 10.5, 7.5])
length = np.linalg.norm(polymer)


def matched(D, P):
    """Solvent whose H component makes its length equal the polymer's."""
    return np.array([D, P, np.sqrt(length**2 - D**2 - P**2)])


solvents = {"A": matched(18.0, 12.0), "B": matched(16.0, 6.0),
            "C": np.array([17.5, 8.5, 5.0])}
weights = np.array([4.0, 1.0, 1.0])


def free_energy(phi, chi, chain):
    return ((1 - phi) * np.log(1 - phi) + phi * np.log(phi) / chain
            + chi * phi * (1 - phi))


def min_curvature(chi, chain):
    """Smallest second derivative of the free energy, by differences."""
    phi = np.arange(0.005, 0.95, 1e-4)
    h = 1e-4
    second = (free_energy(phi + h, chi, chain)
              - 2 * free_energy(phi, chi, chain)
              + free_energy(phi - h, chi, chain)) / h**2
    return second.min()


# Random lattice with half the sites polymer: mixing energy from contacts.
rng = np.random.default_rng(7)
side = 40
occupied = np.zeros(side**3, dtype=bool)
occupied[: side**3 // 2] = True
occupied = rng.permutation(occupied).reshape(side, side, side)


def lattice_exchange(vec1, vec2):
    """Exchange energy density from an explicit sum over all contacts."""
    field = np.where(occupied[..., None], vec1, vec2)
    cohesion = sum(np.sum(field * np.roll(field, 1, axis=a))
                   for a in range(3)) / (3 * side**3)
    pure = 0.5 * (np.dot(vec1, vec1) + np.dot(vec2, vec2))
    return (pure - cohesion) / 0.25


data = {}
for name, s in solvents.items():
    diff = s - polymer
    gap = np.linalg.norm(s) - length
    plain2 = diff @ diff
    Ra2 = weights @ diff**2
    data[name] = dict(diff=diff, gap=gap, plain2=plain2, Ra=np.sqrt(Ra2),
                      hild=gap**2 / thermal, chi=Ra2 / (4 * thermal),
                      plain=plain2 / thermal)
    assert abs(lattice_exchange(polymer, s) / plain2 - 1) < 0.015
    scale = np.sqrt(weights) / 2
    assert abs(lattice_exchange(polymer * scale, s * scale)
               / (Ra2 / 4) - 1) < 0.015
    one_channel = lattice_exchange(np.array([length]),
                                   np.array([np.linalg.norm(s)]))
    assert abs(one_channel - gap**2) < 0.015 * gap**2 + 1e-8

# Geometry: angle from the cross product, bounds from random vectors.
B = solvents["B"]
angle = np.arctan2(np.linalg.norm(np.cross(polymer, B)), polymer @ B)
assert abs(2 * length * np.sin(angle / 2)
           - np.sqrt(data["B"]["plain2"])) < 1e-9
x, y = rng.random((2, 20000, 3)) * 25
lx, ly = np.linalg.norm(x, axis=1), np.linalg.norm(y, axis=1)
distance = np.linalg.norm(x - y, axis=1)
theta = np.arctan2(np.linalg.norm(np.cross(x, y), axis=1), np.sum(x*y, axis=1))
assert np.allclose(distance**2, (lx-ly)**2 + 2*lx*ly*(1-np.cos(theta)))
assert np.all(distance >= np.abs(lx - ly) - 1e-10)
unit_distance = np.linalg.norm(x / lx[:, None] - y / ly[:, None], axis=1)
assert unit_distance.max() <= np.sqrt(2) + 1e-10

# Critical interaction and stability of each mixture.
chi_c = 0.5 * (1 + 1 / np.sqrt(N))**2
assert abs(0.5 * min_curvature(0.0, N) - chi_c) < 1e-4
R_c = np.sqrt(4 * thermal * chi_c)
for name in solvents:
    stable = min_curvature(data[name]["chi"], N) > 0
    assert stable == (data[name]["Ra"] < R_c)
    assert stable == (name != "B")
    assert (min_curvature(data[name]["plain"], N) > 0) == (name != "B")
assert data["B"]["hild"] < data["C"]["hild"]
assert data["B"]["chi"] > data["C"]["chi"]

# Film in contact with nearly pure solvent B.
chi_B = data["B"]["chi"]
phi_film = brentq(lambda p: np.log(1-p) + (1-1/N)*p + chi_B*p*p, 0.3, 0.99)
best = minimize_scalar(lambda p: free_energy(p, chi_B, N) / p,
                       bounds=(0.2, 0.99), method="bounded",
                       options={"xatol": 1e-9})
assert abs(best.x - phi_film) < 1e-5
log_dilute = (np.log(phi_film) + (N-1)*phi_film
              - N*chi_B*phi_film*(2-phi_film))
h = 1e-5
slope = (free_energy(phi_film+h, chi_B, N)
         - free_energy(phi_film-h, chi_B, N)) / (2*h)
assert abs(N * (slope + 1 - chi_B) - 1 - log_dilute) < 1e-3
assert log_dilute < -20

# Conditions under which B would become miscible.
T_mix = T * chi_B / chi_c
assert abs(min_curvature(chi_B * T / T_mix, N)) < 2e-4
N_mix = 1 / (np.sqrt(2 * chi_B) - 1)**2
assert abs(min_curvature(chi_B, N_mix)) < 2e-4


def chi_cross(rise):
    """chi for B with the hydrogen-bond cross term raised by a fraction."""
    like = polymer**2 + B**2
    unlike = polymer * B * np.array([1, 1, 1 + rise])
    return np.sum(weights / 4 * (like - 2 * unlike)) / thermal


rise = brentq(lambda r: chi_cross(r) - chi_c, 0, 1)
closed_rise = 2 * thermal * (chi_B - chi_c) / (polymer[2] * B[2])
assert abs(rise - closed_rise) < 1e-9

# Size of neglected effects.
closer = np.maximum(np.abs(data["B"]["diff"]) - 1, 0)
farther = np.abs(data["C"]["diff"]) + 1
chi_B_err = weights @ closer**2 / (4 * thermal)
chi_C_err = weights @ farther**2 / (4 * thermal)
v_small, T_warm, chi_entropy = 0.15, 323.0, 0.34
chi_B_v = chi_B * v_small / v
chi_B_T = chi_B * T / T_warm
chi_B_all = chi_B_err * (v_small / v) * (T / T_warm)
Tg_polymer, Tg_solvent = 380.0, 130.0   # rough glass temperatures, K
soften = 1 - (1/T - 1/Tg_solvent) / (1/Tg_polymer - 1/Tg_solvent)

print(f"Temperature: {T:.0f} K; kB T: {kT:.5f} eV")
print(f"Solvent molecular volume: {v:.2f} nm^3; N: {N:.0f}")
print(f"kB T / v: {thermal:.2f} MPa")
print("Polymer D, P, H:", np.round(polymer, 2), "MPa^(1/2)")
print(f"Polymer Hildebrand length: {length:.2f} MPa^(1/2)")
for name, s in solvents.items():
    q = data[name]
    print(f"{name} D, P, H:", np.round(s, 2), "MPa^(1/2)")
    print(f"{name} length: {np.linalg.norm(s):.2f}; length difference: "
          f"{abs(q['gap']):.2f} MPa^(1/2)")
    print(f"{name} plain distance: {np.sqrt(q['plain2']):.2f}; "
          f"Ra: {q['Ra']:.2f} MPa^(1/2)")
    print(f"{name} chi Hildebrand: {q['hild']:.3f}; Hansen: {q['chi']:.3f}; "
          f"unweighted: {q['plain']:.3f}")
print(f"Angle between polymer and B: {np.degrees(angle):.1f} degrees")
print(f"Critical chi: {chi_c:.3f}; critical Ra: {R_c:.2f} MPa^(1/2)")
exchange = data["B"]["Ra"]**2 / 4
print(f"B weighted exchange energy density: {exchange:.2f} MPa")
print(f"  the same: {exchange * 1e-24 / e:.3e} eV/angstrom^3")
print(f"B exchange energy per solvent volume: {chi_B * kT:.4f} eV")
print(f"Polymer fraction of film swollen in B: {phi_film:.3f}")
print(f"Film thickness dry: {film:.0f} nm; swollen: {film/phi_film:.0f} nm")
print(f"log10 of polymer fraction dissolved in B: {log_dilute/np.log(10):.0f}")
print(f"B miscible above (constant components): {T_mix:.0f} K")
print(f"B miscible for N below: {N_mix:.1f}")
print(f"H cross-term rise that makes B miscible: {100*rise:.1f} percent")
print(f"B chi, differences smaller by 1 MPa^(1/2): {chi_B_err:.3f}")
print(f"B chi at v = {v_small:.2f} nm^3: {chi_B_v:.3f}")
print(f"B chi at {T_warm:.0f} K: {chi_B_T:.3f}")
print(f"B chi, these three changes together: {chi_B_all:.3f}")
print(f"C chi, differences larger by 1 MPa^(1/2): {chi_C_err:.3f}")
print(f"Added entropic chi: {chi_entropy:.2f}")
for name in solvents:
    print(f"{name} chi with entropic part: {data[name]['chi']+chi_entropy:.3f}")
print(f"C chi with error and entropic part: {chi_C_err + chi_entropy:.3f}")
print(f"Glass temperatures, polymer and solvent: {Tg_polymer:.0f}, "
      f"{Tg_solvent:.0f} K")
print(f"Solvent weight fraction that softens film (Fox): {soften:.3f}")
print("PASS")
```

Output:

```
Temperature: 296 K; kB T: 0.02551 eV
Solvent molecular volume: 0.17 nm^3; N: 1000
kB T / v: 24.04 MPa
Polymer D, P, H: [18.5 10.5  7.5] MPa^(1/2)
Polymer Hildebrand length: 22.56 MPa^(1/2)
A D, P, H: [18.   12.    6.38] MPa^(1/2)
A length: 22.56; length difference: 0.00 MPa^(1/2)
A plain distance: 1.94; Ra: 2.12 MPa^(1/2)
A chi Hildebrand: 0.000; Hansen: 0.047; unweighted: 0.156
B D, P, H: [16.    6.   14.72] MPa^(1/2)
B length: 22.56; length difference: 0.00 MPa^(1/2)
B plain distance: 8.87; Ra: 9.87 MPa^(1/2)
B chi Hildebrand: 0.000; Hansen: 1.013; unweighted: 3.272
C D, P, H: [17.5  8.5  5. ] MPa^(1/2)
C length: 20.09; length difference: 2.47 MPa^(1/2)
C plain distance: 3.35; Ra: 3.77 MPa^(1/2)
C chi Hildebrand: 0.253; Hansen: 0.148; unweighted: 0.468
Angle between polymer and B: 22.7 degrees
Critical chi: 0.532; critical Ra: 7.15 MPa^(1/2)
B weighted exchange energy density: 24.35 MPa
  the same: 1.520e-04 eV/angstrom^3
B exchange energy per solvent volume: 0.0258 eV
Polymer fraction of film swollen in B: 0.691
Film thickness dry: 100 nm; swollen: 145 nm
log10 of polymer fraction dissolved in B: -98
B miscible above (constant components): 564 K
B miscible for N below: 5.6
H cross-term rise that makes B miscible: 20.9 percent
B chi, differences smaller by 1 MPa^(1/2): 0.624
B chi at v = 0.15 nm^3: 0.894
B chi at 323 K: 0.928
B chi, these three changes together: 0.504
C chi, differences larger by 1 MPa^(1/2): 0.387
Added entropic chi: 0.34
A chi with entropic part: 0.387
B chi with entropic part: 1.353
C chi with entropic part: 0.488
C chi with error and entropic part: 0.727
Glass temperatures, polymer and solvent: 380, 130 K
Solvent weight fraction that softens film (Fox): 0.148
PASS
```
